**Vacuum-level step and spurious field of an adsorbate dipole layer**

The program tests the step ΔV = p/(ε0 A) and the uncorrected vacuum field E = ΔV/(L − d + d/ε). Here p is the normal dipole per adsorbate, A the area per adsorbate, L the cell height, d the slab thickness and ε the slab's relative permittivity. It asserts that the step agrees with a direct three-dimensional sum over point dipoles, and that a tilted dipole contributes only its normal component. A finite-difference solution of the periodic dielectric Poisson equation is used to assert the fields, the mid-vacuum level, the total cell dipole, the self-consistent correction and the energy error. The neighbour field is compared with a zeta-function value. For 1 D per nm², a 5 nm cell and a 2 nm slab with ε = 5, the output shows a step of 0.377 V and a spurious field of 1.11 MV/cm. Correcting the frozen density gives 0.554 V, while the self-consistent correction restores 0.377 V.

## Numerical check

```python
"""
Result under test: adsorbates with normal dipole p, one per area A, give the
vacuum potential step  dV = p/(eps0 A).  In a periodic cell of height L, holding
a slab of thickness d and relative permittivity eps, the uncorrected vacuum field
is  E = dV/(L - d + d/eps), along the dipole.
Internal units: nm, V, elementary charge e; dipoles in e nm; energies in eV.
The adsorbates form a square lattice of spacing 1 nm in the direct sums.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy import sparse
from scipy.sparse.linalg import spsolve

DEBYE = 1e-21 / const.c                         # C m
E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9   # V nm
COULOMB = E_OVER_EPS0 / (4 * np.pi)             # V nm
DEBYE_E_NM = DEBYE / const.e * 1e9              # e nm in one debye
TO_MV_CM = 10.0                                # 1 V/nm = 10 MV/cm

# Chosen model inputs; GaN values are rough typical ones.
area = 1.0
moment = 1.0 * DEBYE_E_NM
cell_height, slab_thickness = 5.0, 2.0
eps_fixed, eps_relaxed = 5.0, 10.0
lattice_a, lattice_c = 0.32, 0.52
band_gap, affinity, breakdown = 3.4, 3.0, 3.0   # eV, eV, MV/cm
polarizability_volume = 0.003                   # nm^3
tilt_degrees = 20.0
temperature = 300.0
grid = 0.01

step = moment * E_OVER_EPS0 / area


def vacuum_field(height, thickness, eps):
    return step / (height - thickness + thickness / eps)


def lattice_potential(point, tilt=0.0, skip_centre=False):
    """Sum of n.r/r^3 over unit dipoles n; patch-edge term 1/S extrapolated."""
    sums, half_sides = [], []
    for count in (150, 300):
        index = np.arange(-count, count + 1)
        x, y = np.meshgrid(point[0] - index, point[1] - index, indexing="ij")
        distance = np.sqrt(x**2 + y**2 + point[2]**2)
        if skip_centre:
            distance[count, count] = np.inf
        terms = (np.sin(tilt) * x + np.cos(tilt) * point[2]) / distance**3
        sums.append(terms.sum())
        half_sides.append(count + 0.5)
    return ((half_sides[1] * sums[1] - half_sides[0] * sums[0])
            / (half_sides[1] - half_sides[0]))


def dipole_layer(z, centre):
    """Smooth pair of opposite charges with unit dipole moment."""
    width, separation = 0.03, 0.1

    def gaussian(u):
        return np.exp(-u**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
    return (gaussian(z - centre - separation / 2)
            - gaussian(z - centre + separation / 2)) / separation


def solve_cell(height, thickness, eps, counter_moment=0.0):
    """Periodic dielectric Poisson equation by finite differences."""
    size = int(round(height / grid))
    index = np.arange(size)
    z = index * grid
    eps_bond = np.where(z + grid / 2 < thickness, eps, 1.0)
    eps_left = np.roll(eps_bond, 1)
    adsorbate = moment * dipole_layer(z, thickness + 0.3) / area
    counter = counter_moment * dipole_layer(z, (height + thickness) / 2) / area
    matrix = sparse.csr_matrix(
        (np.concatenate([-(eps_bond + eps_left), eps_bond, eps_left]),
         (np.tile(index, 3),
          np.concatenate([index, (index + 1) % size, (index - 1) % size]))),
        shape=(size, size))
    source = -E_OVER_EPS0 * (adsorbate - counter) * grid**2
    potential = np.zeros(size)
    potential[1:] = spsolve(matrix[1:, 1:].tocsc(), source[1:])
    field = -(np.roll(potential, -1) - potential) / grid
    slab_moment = area / E_OVER_EPS0 * np.sum((eps_bond - 1) * field) * grid
    return potential, field, slab_moment, adsorbate


def node(position):
    return int(round(position / grid))


# Step from a direct three-dimensional sum over point dipoles.
direct_step = COULOMB * moment * (lattice_potential((0, 0, 2.0))
                                  - lattice_potential((0, 0, -2.0)))
assert abs(direct_step / step - 1) < 1e-4

# Only the normal component of a tilted dipole enters the step.
tilt = np.radians(tilt_degrees)
tilted_step = COULOMB * moment * (lattice_potential((0.25, 0.1, 2.0), tilt)
                                  - lattice_potential((0.25, 0.1, -2.0), tilt))
assert abs(tilted_step / (step * np.cos(tilt)) - 1) < 1e-4

# Lateral ripple: the leading Fourier term omits about 7 % at 1 nm, 2 % at 1.5 nm.
ripples = {}
for height, tolerance in ((1.0, 0.10), (1.5, 0.03)):
    ripples[height] = lattice_potential((0, 0, height)) / (2 * np.pi) - 1
    assert abs(ripples[height] / (4 * np.exp(-2 * np.pi * height)) - 1) < tolerance

# Field of all neighbours at one adsorbate, against a zeta-function sum.
delta = 1e-3
neighbour_sum = (lattice_potential((0, 0, delta), skip_centre=True)
                 - lattice_potential((0, 0, -delta), skip_centre=True)) / (2 * delta)
s = mp.mpf(3) / 2
beta = mp.power(4, -s) * (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4))
exact_sum = float(4 * mp.zeta(s) * beta)
assert abs(neighbour_sum / exact_sum - 1) < 1e-4
neighbour_field = -COULOMB * moment * neighbour_sum
isolated_moment = 1.0 + polarizability_volume * neighbour_sum

# Uncorrected fields for several cells and slab responses.
target_field = 0.1 / TO_MV_CM
needed_height = step / target_field + slab_thickness * (1 - 1 / eps_fixed)
for height, thickness, eps in ((5, 2, 1), (5, 2, 5), (5, 2, 10), (5, 2, 1e6),
                               (8, 3, 12), (round(needed_height, 2), 2, 5)):
    _, field, _, _ = solve_cell(height, thickness, eps)
    expected = vacuum_field(height, thickness, eps)
    for position in (thickness + 0.9, height - 0.3):
        assert abs(field[node(position)] / expected - 1) < 1e-5
    assert abs(field[node(thickness / 2)] - expected / eps) < 1e-6
    if height > 20:
        assert abs(field[node(height - 0.3)] / target_field - 1) < 1e-3

# Main case: level at mid-vacuum and total dipole without correction.
main_field = vacuum_field(cell_height, slab_thickness, eps_fixed)
raw_potential, raw_field, raw_slab_moment, adsorbate_charge = solve_cell(
    cell_height, slab_thickness, eps_fixed)
middle_level = (raw_potential[node((cell_height + slab_thickness) / 2)]
                - raw_potential[node(slab_thickness / 2)])
assert abs(middle_level - step / 2) < 1e-6
raw_moment = moment + raw_slab_moment
frozen_step = raw_moment * E_OVER_EPS0 / area
assert abs(frozen_step - main_field * cell_height) < 1e-6

# Self-consistent correction: opposite layer updated to the total dipole.
counter_moment = 0.0
for _ in range(50):
    fixed_potential, fixed_field, slab_part, _ = solve_cell(
        cell_height, slab_thickness, eps_fixed, counter_moment)
    counter_moment = moment + slab_part
outer, bare = node(slab_thickness + 0.9), node(cell_height - 0.3)
corrected_step = fixed_potential[outer] - fixed_potential[bare]
assert abs(counter_moment / moment - 1) < 1e-6
assert max(abs(fixed_field[outer]), abs(fixed_field[bare])) < 1e-7
assert abs(corrected_step / step - 1) < 1e-6
assert abs(fixed_potential[bare] - fixed_potential[node(slab_thickness / 2)]) < 1e-6

# Energy error from charge times potential, against -p E/2.
energy_error = 0.5 * area * grid * np.sum(
    adsorbate_charge * (raw_potential - fixed_potential))
assert abs(energy_error / (-0.5 * moment * main_field) - 1) < 1e-5

# Sizes of neglected effects and validity of the linear, insulating slab.
slab_field = main_field / eps_fixed
slab_drop = slab_field * slab_thickness
vacuum_drop = main_field * (cell_height - slab_thickness)
induced_moment = polarizability_volume * main_field / COULOMB / DEBYE_E_NM
thermal_energy = const.k * temperature / const.e
assert slab_drop < band_gap and vacuum_drop < affinity
assert slab_field * TO_MV_CM < breakdown


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("dipole per adsorbate", moment / DEBYE_E_NM, "D")
show("the same dipole", DEBYE * 1e30, "1e-30 C m", 6)
show("the same dipole", moment, "e nm", 5)
show("area per adsorbate", area, "nm^2")
show("rough GaN lattice constant a", lattice_a, "nm")
show("rough GaN lattice constant c", lattice_c, "nm")
show("area of 3 x 2 m-plane supercell", 6 * lattice_a * lattice_c, "nm^2")
show("coverage per surface cell", 1 / 6, "(number)", 3)
show("cell height", cell_height, "nm")
show("slab thickness", slab_thickness, "nm")
show("rough permittivity, ions fixed", eps_fixed, "(relative)")
show("rough permittivity, ions relaxed", eps_relaxed, "(relative)")
show("vacuum potential step, formula", step, "V")
show("vacuum potential step, direct lattice sum", direct_step, "V")
show("change of covered-face work function", -step, "eV")
for name, eps in (("rigid slab", 1.0), ("ions fixed", eps_fixed),
                  ("ions relaxed", eps_relaxed), ("metal limit", np.inf)):
    show(f"spurious vacuum field, {name}",
         vacuum_field(cell_height, slab_thickness, eps) * TO_MV_CM, "MV/cm")
print("The lines below use the slab with ions fixed.")
show("effective height L - d + d/eps", step / main_field, "nm")
show("spurious vacuum field", main_field, "V/nm")
show("numerical vacuum field", raw_field[bare] * TO_MV_CM, "MV/cm")
show("field in slab", slab_field * TO_MV_CM, "MV/cm")
show("potential drop across vacuum", vacuum_drop, "V")
show("potential drop across slab", slab_drop, "V")
show("mid-vacuum level above slab centre", middle_level, "V")
show("total cell dipole without correction", raw_moment / DEBYE_E_NM, "D")
show("step if corrected with frozen density", frozen_step, "V")
show("self-consistently corrected step", corrected_step, "V")
show("self-consistent cell dipole", counter_moment / DEBYE_E_NM, "D")
show("energy error per cell", energy_error * 1000, "meV")
show("target field for height estimate", target_field * TO_MV_CM, "MV/cm")
show("cell height needed for target field", needed_height, "nm")
show("ripple above adsorbate at 1 nm, relative", ripples[1.0] * 100, "%", 3)
show("ripple above adsorbate at 1 nm", ripples[1.0] * step / 2 * 1000, "mV", 3)
show("neighbour lattice sum", neighbour_sum, "nm^-3")
show("field of neighbours at adsorbate", neighbour_field * TO_MV_CM, "MV/cm", 3)
show("chosen polarizability volume", polarizability_volume, "nm^3")
show("dipole without neighbours", isolated_moment, "D")
show("dipole induced by spurious field", induced_moment, "D", 3)
show("chosen tilt", tilt_degrees, "degrees")
show("step for tilted 1 D dipole", tilted_step, "V")
show("rough GaN breakdown field", breakdown, "MV/cm")
show("rough GaN band gap", band_gap, "eV")
show("rough GaN electron affinity", affinity, "eV")
show("orientation energy p E", moment * main_field * 1000, "meV", 3)
show("temperature", temperature, "K")
show("thermal energy", thermal_energy * 1000, "meV", 3)
print("all tests passed")
```

Printed output:

```
dipole per adsorbate: 1 D
the same dipole: 3.33564 1e-30 C m
the same dipole: 0.020819 e nm
area per adsorbate: 1 nm^2
rough GaN lattice constant a: 0.32 nm
rough GaN lattice constant c: 0.52 nm
area of 3 x 2 m-plane supercell: 0.9984 nm^2
coverage per surface cell: 0.167 (number)
cell height: 5 nm
slab thickness: 2 nm
rough permittivity, ions fixed: 5 (relative)
rough permittivity, ions relaxed: 10 (relative)
vacuum potential step, formula: 0.3767 V
vacuum potential step, direct lattice sum: 0.3767 V
change of covered-face work function: -0.3767 eV
spurious vacuum field, rigid slab: 0.7535 MV/cm
spurious vacuum field, ions fixed: 1.108 MV/cm
spurious vacuum field, ions relaxed: 1.177 MV/cm
spurious vacuum field, metal limit: 1.256 MV/cm
The lines below use the slab with ions fixed.
effective height L - d + d/eps: 3.4 nm
spurious vacuum field: 0.1108 V/nm
numerical vacuum field: 1.108 MV/cm
field in slab: 0.2216 MV/cm
potential drop across vacuum: 0.3324 V
potential drop across slab: 0.04432 V
mid-vacuum level above slab centre: 0.1884 V
total cell dipole without correction: 1.471 D
step if corrected with frozen density: 0.554 V
self-consistently corrected step: 0.3767 V
self-consistent cell dipole: 1 D
energy error per cell: -1.153 meV
target field for height estimate: 0.1 MV/cm
cell height needed for target field: 39.27 nm
ripple above adsorbate at 1 nm, relative: 0.804 %
ripple above adsorbate at 1 nm: 1.52 mV
neighbour lattice sum: 9.034 nm^-3
field of neighbours at adsorbate: -2.71 MV/cm
chosen polarizability volume: 0.003 nm^3
dipole without neighbours: 1.027 D
dipole induced by spurious field: 0.0111 D
chosen tilt: 20 degrees
step for tilted 1 D dipole: 0.354 V
rough GaN breakdown field: 3 MV/cm
rough GaN band gap: 3.4 eV
rough GaN electron affinity: 3 eV
orientation energy p E: 2.31 meV
temperature: 300 K
thermal energy: 25.9 meV
all tests passed
```
